# Why a Coaxial Gate Has More Oxide Capacitance per Channel Area

**Q:** I compare two transistors with the same oxide, equally thick. One has a flat channel under a flat gate; the other is a round wire with the gate wrapped around it. Why should the wire have a different oxide capacitance per unit of channel surface?

**A:** Put the same charge per area on both channel surfaces and ask how much voltage each oxide needs. Let the wire have radius $R$ and the oxide thickness $t$, so the gate's inner surface lies at $R+t$. The oxide has relative permittivity $\kappa$, responds linearly and contains no charge. The gate is long compared with $t$, so I ignore its ends.

In atomic units the vacuum permittivity is $1/4\pi$, and Gauss's law says that the flux of $\kappa E$ through a closed surface is $4\pi$ times the enclosed charge. I use magnitudes throughout: $\sigma$ is the channel charge per channel area, $E$ the field strength, and $V$ the voltage across the oxide. With electrons in the channel the field points from gate to channel, but its direction does not affect the capacitance.

Take a cylinder of radius $r$ and length $L$ inside the oxide. It encloses the charge $2\pi RL\sigma$, and its curved surface has area $2\pi rL$. Therefore

$$
\kappa E(r)\,2\pi rL=4\pi\,(2\pi RL\sigma),
\qquad
E(r)=E_s\frac{R}{r},
\qquad
E_s=\frac{4\pi\sigma}{\kappa}.
$$

Here $E_s$ is the field in the oxide at the channel surface. In the flat device the flux crosses the same area at every depth, so the field is $E_s$ throughout. In the wire it spreads over larger cylinders on its way to the gate. Since $R/r<1$ for $r>R$,

$$
V_{\rm coax}=\int_R^{R+t}E_s\frac{R}{r}\,dr
<\int_R^{R+t}E_s\,dr=E_st=V_{\rm plan}.
$$

The same charge costs less voltage. Capacitance per area is $C=\sigma/V$, so $C_{\rm coax}>C_{\rm plan}$ for every finite $R$ and every $t>0$. That is the proof; the integral has not yet been evaluated.

**Q:** How much larger is it?

**A:** The integral of $1/r$ is a logarithm:

$$
V_{\rm coax}=E_sR\,[\ln(R+t)-\ln R]
=\frac{4\pi\sigma}{\kappa}R\ln\!\left(1+\frac tR\right).
$$

Dividing $\sigma$ by each voltage gives

$$
C_{\rm coax}=\frac{\kappa}{4\pi R\ln(1+t/R)},
\qquad
C_{\rm plan}=\frac{\kappa}{4\pi t}.
$$

With $x=t/R$, their ratio is

$$
g(x)=\frac{C_{\rm coax}}{C_{\rm plan}}=\frac{x}{\ln(1+x)}.
$$

For SI units, replace $\kappa/4\pi$ by $\kappa\varepsilon_0$. One can also say that the coaxial oxide acts like a flat one of thickness $t_{\rm eq}=R\ln(1+t/R)$, which is smaller than $t$.

The ratio has a direct meaning. Write $r=R+st$, with $s$ running from 0 to 1. Then

$$
\frac1g=\frac{V_{\rm coax}}{E_st}=\int_0^1\frac{ds}{1+sx}.
$$

So $1/g$ is the mean oxide field divided by the field at the channel. The integrand falls as $x$ rises for every $s>0$, so $g$ grows steadily as the wire is made thinner at fixed $t$.

**Q:** A very thick wire should look flat to the oxide. Can you show that, with an error I can use?

**A:** Two bounds do it. Define $u=\tfrac12\ln(1+x)$, so that $e^{2u}=1+x$. Then

$$
\tanh u=\frac{e^{2u}-1}{e^{2u}+1}=\frac{x}{2+x},
\qquad
2\sinh u=\frac{e^{2u}-1}{e^u}=\frac{x}{\sqrt{1+x}}.
$$

The functions $\tanh u$, $u$ and $\sinh u$ all vanish at $u=0$. For $u>0$ their slopes obey $1/\cosh^2u<1<\cosh u$, hence $\tanh u<u<\sinh u$. Since $g=x/(2u)$, a lower bound on $u$ gives an upper bound on $g$, and the reverse:

$$
g<\frac{x}{2}\,\frac{2+x}{x}=1+\frac x2,
\qquad
g>\frac{x}{x/\sqrt{1+x}}=\sqrt{1+x}.
$$

As $R\to\infty$ at fixed $t$, $x\to0$ and both bounds tend to 1. Thus $C_{\rm coax}\to C_{\rm plan}$.

The distance between the bounds limits the error of the simple form $1+x/2$:

$$
0<1+\frac x2-g<1+\frac x2-\sqrt{1+x}
=\frac12\left(\sqrt{1+x}-1\right)^2.
$$

Because $\sqrt{1+x}-1=x/(\sqrt{1+x}+1)<x/2$, the right side is less than $x^2/8$. Therefore

$$
C_{\rm coax}=C_{\rm plan}\left[1+\frac{t}{2R}+O\!\left(\frac{t^2}{R^2}\right)\right].
$$

The leading correction is half of $t/R$ because the field falls by the fraction $t/R$ across a thin oxide, and its average falls by half as much. For the excess over the planar value to stay below 1% of that value, $R\ge50t$ is sufficient.

**Q:** And the other limit? If I shrink the wire, does the capacitance grow without end?

**A:** Per channel area it does, since $g>\sqrt{1+t/R}$. But the area itself is disappearing. Per unit length of wire,

$$
2\pi R\,C_{\rm coax}=\frac{\kappa}{2\ln(1+t/R)},
$$

which tends to zero as $R\to0$ at fixed $t$. A thinner wire therefore holds less charge per length at a given oxide voltage, although its surface is more densely charged. In a real wire the continuum picture fails before this limit is reached.

**Q:** Perhaps this is only bookkeeping. The gate is larger than the channel, and you divided by the smaller area.

**A:** The choice of area matters, and the statement must name it. Per gate area the capacitance is multiplied by $R/(R+t)$, and the inequality reverses. The reason is the same field profile seen from the other side: everywhere between the electrodes the field exceeds its value at the gate, so a given charge per gate area costs more voltage than in the plane.

Channel area is the useful choice when the question is how densely the gate can fill the channel surface with carriers.

**Q:** Then is it curvature that helps?

**A:** Curvature in the right direction. Turn the device inside out: the channel lines the inner wall of a hollow cylinder of radius $R$, and the gate is a rod of radius $R-t$ inside it, with $t<R$. The flux now converges on its way from channel to gate. Gauss's law again gives $E=E_sR/r$, but now $r<R$, so the field exceeds $E_s$ throughout the oxide:

$$
V=E_sR\ln\frac{R}{R-t}>E_st.
$$

The capacitance per channel area is then below the planar value. What helps is that the flux spreads as it leaves the channel.

**Q:** Give me numbers for a silicon nanowire transistor.

**A:** Take rough values: $R=4.0$ nm, $t=1.5$ nm of SiO$_2$ with $\kappa=3.9$, and 0.50 V across the oxide. Then $x=1.5/4.0=0.375$ and $\ln(1.375)=0.31845$, so

$$
t_{\rm eq}=4.0\times0.31845=1.274\ {\rm nm},
\qquad
g=\frac{0.375}{0.31845}=1.178.
$$

The bounds are 1.173 and 1.188. The planar capacitance is $\kappa\varepsilon_0/t=2.30$ µF/cm² (0.01095 atomic units). Multiplication by $g$ gives 2.71 µF/cm² for the wire (0.01289 atomic units), an excess of about 18% over the planar value.

Per gate area the ratio to the planar value is 0.856. For the inside-out device with the same $R$ and $t$ it is 0.798.

With $t$ held at 1.5 nm, the approach to the plane is:

| $R$ (nm) | $g$ | $1+t/2R$ |
|---:|---:|---:|
| 2 | 1.340 | 1.375 |
| 4 | 1.178 | 1.188 |
| 8 | 1.091 | 1.094 |
| 20 | 1.037 | 1.038 |
| 200 | 1.004 | 1.004 |

At 0.50 V the wire carries $2.71\times0.50=1.36$ µC/cm², against 1.15 µC/cm² in the plane. Divided by the electron charge, the wire's value is $8.46\times10^{12}$ electrons per cm², or about 2.1 electrons per nanometre of wire.

**Q:** What do I pay for the extra charge?

**A:** A higher field at the channel surface. At equal oxide voltage the planar field is $V/t$, while the coaxial surface field is $V/t_{\rm eq}$. Their ratio is $t/t_{\rm eq}=g$, the same factor as for the capacitance. Here the fields are 3.33 and 3.93 MV/cm. At the gate the coaxial field has fallen to $3.925\times4.0/5.5=2.85$ MV/cm.

If I take 10 MV/cm as a rough breakdown field for SiO$_2$, the surface of this wire reaches it at $1.0\ {\rm V/nm}\times1.274\ {\rm nm}=1.27$ V across the oxide. The example lies below that, but this comparison says nothing about long-term wear.

**Q:** Does the curved field also increase tunnelling?

**A:** Slightly, in a simple estimate. Let $z$ be the distance into the oxide, $V(z)$ the potential gained from the channel surface, $U_b$ the barrier height and $m$ the electron's mass in the oxide. For an electron starting at the silicon band edge and moving straight outward, the WKB transmission is

$$
\mathcal T=\exp\left[-2\int_0^t\sqrt{2m\,[U_b-V(z)]}\,dz\right].
$$

Both potentials rise from zero to the same final voltage. The coaxial one is logarithmic and bends downward, so between its end points it lies above the straight planar line. Its barrier is lower there, and its transmission is larger.

With rough values of 3.1 eV for the barrier and 0.5 electron masses, numerical integration gives $1.13\times10^{-8}$ for the wire and $1.08\times10^{-8}$ for the plane. The difference is about 4% of the planar value. These are transmissions, not leakage currents, which also need the rate at which electrons strike the barrier.

**Q:** My electrons do not sit at the interface. They have a wave function that vanishes there. Does your inequality survive?

**A:** For the oxide alone, yes. Gauss's law sees only the total charge inside the cylinder, so a symmetric charge at any depth gives the same oxide voltage. But the gate must also supply the change of the Fermi level in the silicon, and the theorem does not cover that part.

Let $\mu$ be the Fermi level measured from the band edge at the silicon surface. When the charge changes, the gate voltage changes by the oxide part plus the change of $\mu$; the electron charge is 1 in atomic units. For the wire,

$$
\frac{dV_G}{d\sigma}=\frac{4\pi t_{\rm eq}}{\kappa}+\frac{d\mu}{d\sigma}
=\frac{4\pi}{\kappa}\,(t_{\rm eq}+a_w),
\qquad
a_w=\frac{\kappa}{4\pi}\frac{d\mu}{d\sigma}.
$$

The silicon acts as an added oxide thickness $a_w$. The plane has its own value $a_p$, and the ratio of the total differential capacitances is

$$
G=\frac{t+a_p}{t_{\rm eq}+a_w}.
$$

To estimate these lengths I solved the Schrödinger and Poisson equations self-consistently on a grid at 300 K, with a hard wall at the oxide. The silicon is undoped with relative permittivity 11.7. The plane is one surface of a slab whose middle lies 12 nm below it, and only states symmetric about that middle are kept. For the light mass used below, moving the middle to 10 nm changes the plane's added thickness by less than 2%. Both devices carry the same $8.46\times10^{12}$ electrons per cm², and the slope of $\mu$ comes from charges 2% below and above that value.

Silicon's mass depends on direction. As a sensitivity study, I gave all six conduction valleys an isotropic mass, first the light value and then the heavy one:

- For 0.19 electron masses, $a_w=0.641$ nm and $a_p=0.606$ nm, so $G=(1.5+0.606)/(1.274+0.641)=1.10$.
- For 0.92 electron masses, both lengths are 0.382 nm, so $G=(1.5+0.382)/(1.274+0.382)=1.14$.

The advantage survives in both calculations but is smaller than the oxide's 1.18. For equal added thickness $a$, the reason is plain:

$$
G-1=\frac{t-t_{\rm eq}}{t_{\rm eq}+a}<\frac{t-t_{\rm eq}}{t_{\rm eq}}=g-1.
$$

The saving in oxide thickness is unchanged, but it is now a smaller part of the whole. With the light mass, $a_w$ also exceeds $a_p$ a little, which lowers $G$ further.

**Q:** Could the advantage vanish altogether?

**A:** It can in a simpler model. Put all the charge on a thin sheet at the same depth $d$ below both surfaces, and let $\kappa_s$ be the permittivity of silicon. In the wire, the flux between $R-d$ and $R$ crosses cylinders smaller than the channel surface, so its field is stronger than in the plane. The added thicknesses are

$$
a_w=\frac{\kappa}{\kappa_s}R\ln\frac{R}{R-d},
\qquad
a_p=\frac{\kappa}{\kappa_s}d,
$$

and $a_w>a_p$. The totals are equal when the oxide's saving matches the silicon's loss:

$$
t-R\ln\!\left(1+\frac tR\right)
=\frac{\kappa}{\kappa_s}\left[R\ln\frac{R}{R-d}-d\right].
$$

The left side starts at zero, has the positive slope $t/(R+t)$, and grows without limit. There is therefore one crossing thickness, and below it the planar device has the larger total capacitance in this model.

Using the mean charge depths found in the wire, 1.82 nm for the light mass and 1.28 nm for the heavy one, a numerical root search gives crossings at 1.41 and 0.90 nm. These are not predictions for the device. With the light mass, our 1.5 nm oxide lies just above the sheet model's crossing, yet the self-consistent gain is still 1.10. The sheet shows how a reversal can occur, but it exaggerates the loss here.

**Q:** How close is all this to a device I might measure?

**A:** A radius of a few nanometres is a reasonable scale for a gate-all-around silicon nanowire. A plain 1.5 nm SiO$_2$ layer is a simplification: strongly scaled devices use a thin interfacial oxide under a high-permittivity layer, often with a planar-equivalent thickness nearer 1 nm. For such a stack the logarithm must be applied to each layer at its own radii. Nanosheets have wide flat faces, where the field far from the edges is planar and $g=1$; the spreading of flux matters at their rounded edges.

For the numbers here, the voltage taken up by the silicon itself cannot be neglected. In the self-consistent estimate, the wire's total capacitance is 67% of its oxide value for the light mass and 77% for the heavy one. That loss is larger than the 18% gained from the coaxial shape, though the planar device suffers a similar loss.

**Q:** How much of that comes from filling the states, rather than from the depth of the charge?

**A:** I can give a separate estimate, not a clean division. Take a wire along a [100] axis with a flat potential inside and hard walls. Two valleys have the light mass across the wire and the heavy mass along it. For the other four I replace the two masses across the wire by one, averaging their inverses as the kinetic energy does, $2/(1/0.19+1/0.92)=0.315$ electron masses, and use the light mass along it.

Filling these subbands at 300 K with 2.1 electrons per nanometre puts the Fermi level 0.038 eV above the lowest subband, compared with a thermal energy of 0.026 eV. The gas is moderately degenerate. The slope of electron number against Fermi level gives a quantum capacitance of 27.8 µF/cm². In series with the oxide it leaves

$$
\frac{27.8}{27.8+2.71}=0.91
$$

of the oxide capacitance. Averaging the masses affects these figures. Keeping both transverse masses of the four valleys brings the Fermi level about 0.01 eV closer to the lowest subband and raises the quantum capacitance to about 30 µF/cm², for a loss of 8%. This loss of 8–9% must not be added to the self-consistent one, which already includes the filling of states. It is the smaller of the two, which suggests that the electrostatic depth of the charge is the larger part of the silicon's response in this wire.
